**Drude head of the RPA dielectric matrix and its small-q limits**

For q → 0 along a unit vector e at fixed imaginary frequency iω, the head tends to 1 + e·Ω·e/ω² + L(ω). Here Ω is 4π times the Fermi-surface integral of the velocity products v_a v_b, and L is the interband part. The program evaluates the defining sum for electrons in a one-dimensional cosine potential that move freely in the other two directions. It asserts agreement with the tensor formula for an axial and a tilted q, with the scaling law at fixed ω/q, and with the static Thomas–Fermi limit. It also asserts that the Fermi-sea and Fermi-surface forms of Ω_zz agree, that Drude and interband weights add to 4πn (n is the electron density), and that a free electron gas follows the scaling law. For the intraband head alone, it asserts that the integral of ln ε − (ε − 1) over ω from 0 to ∞, divided by 2π, approaches −C/q + ω_D/2 with a remainder linear in q, where ω_D² = e·Ω·e and C is π times the Fermi-surface integral of |e·v|. The output gives plasma frequencies of 9.31 eV along x and 6.04 eV along z, and a table at fixed q in which the head passes from the static to the Drude regime.

## Numerical check

```python
"""
Result under test (Hartree atomic units, T = 0, spin factor 2):
for q -> 0 along a unit vector e at fixed imaginary frequency i*omega, the
head of the RPA dielectric matrix tends to
    1 + e.Omega.e / omega^2 + L(omega),
    Omega_ab = 4 pi * 2 * integral d3k/(2pi)^3 v_a v_b delta(E - mu),
where L is the interband part. For q, omega -> 0 with u = omega/q fixed,
    q^2 (head - 1) -> 4 pi * 2 * integral d3k/(2pi)^3 delta(E - mu)
                      * (e.v)^2 / ((e.v)^2 + u^2),
which contains the Drude (large u) and Thomas-Fermi (u = 0) limits.

Model: free motion in x and y, potential 2 V cos(G z) along z.
mu: Fermi energy; v: band velocity; n: electron density.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
G, V, MU = 1.2, 0.05, 0.2
PW = np.arange(-5, 6)
PI = np.pi


def zone_grid(nk):
    # the offset keeps grid points away from exact zeros of E(k+q)-E(k)
    return G * ((np.arange(nk) + 0.37) / nk - 0.5)


def bands(kz):
    """Energies, plane-wave coefficients and plane-wave momenta."""
    p = kz[:, None] + G * PW
    h = np.zeros((len(kz), len(PW), len(PW)))
    i = np.arange(len(PW))
    h[:, i, i] = p**2 / 2
    h[:, i[1:], i[:-1]] = V
    h[:, i[:-1], i[1:]] = V
    e, c = np.linalg.eigh(h)
    return e, c, p


def sheet_density(e):
    """Spin-summed 2D density of the free in-plane motion above energy e."""
    return np.maximum(MU - e, 0) / PI


KZ = zone_grid(4000)
E, C, P = bands(KZ)
LINE = G / (2 * PI)          # zone integral dk/(2 pi) = LINE * mean
FILL = sheet_density(E[:, 0])
assert E[:, 0].max() < MU < E[:, 1].min()


def transitions(q):
    """Weights and energy differences of the defining sum, q along z."""
    e1, c1, _ = bands(KZ + q)
    overlap2 = np.matmul(C.transpose(0, 2, 1), c1)**2
    df = sheet_density(E)[:, :, None] - sheet_density(e1)[:, None, :]
    return df * overlap2, E[:, :, None] - e1[:, None, :]


def head_axis(q, omega):
    w, de = transitions(q)
    chi = LINE * np.sum(w / (1j * omega + de)) / len(KZ)
    value = 1 - 4 * PI * chi / q**2
    assert abs(value.imag) < 1e-6 * abs(value)
    return value.real


def head_tilted(q, theta, omega):
    """Defining sum for q = q (sin theta, 0, cos theta), 3D quadrature."""
    qx, qz = q * np.sin(theta), q * np.cos(theta)
    kz = zone_grid(200)
    e0, c0, _ = bands(kz)
    x, wx = np.polynomial.legendre.leggauss(20)
    phi = 2 * PI * (np.arange(48) + 0.5) / 48
    depth = MU - e0[:, 0]
    s = depth[:, None] * (x + 1) / 2          # in-plane kinetic energy
    kx = np.sqrt(2 * s)[:, :, None] * np.cos(phi)
    weight = (depth[:, None] * wx / 2)[:, :, None]
    weight = weight * LINE / (PI * len(kz) * len(phi))
    chi = 0
    for sign in (1, -1):
        e1, c1, _ = bands(kz + sign * qz)
        m2 = np.einsum("kg,kgm->km", c0[:, :, 0], c1)**2
        for m in range(len(PW)):
            gap = (e1[:, m] - e0[:, 0])[:, None, None]
            gap = gap + sign * qx * kx + qx**2 / 2
            term = sign / (1j * omega - sign * gap)
            chi += np.sum(weight * m2[:, m][:, None, None] * term)
    value = 1 - 4 * PI * chi / q**2
    assert abs(value.imag) < 1e-6 * abs(value)
    return value.real


# Fermi-surface integrals: velocities from momentum expectation values
PHI = 2 * PI * (np.arange(48) + 0.5) / 48
VZ = np.sum(C[:, :, 0]**2 * P, axis=1)[:, None] * np.ones(48)
VX = np.sqrt(2 * (MU - E[:, 0]))[:, None] * np.cos(PHI)


def fermi_surface(values):
    """2 * integral d3k/(2pi)^3 delta(E - mu) * values."""
    return LINE / PI * np.mean(values)


def scaling(theta, u):
    ev2 = (np.sin(theta) * VX + np.cos(theta) * VZ)**2
    return 4 * PI * fermi_surface(ev2 / (ev2 + u**2))


PZ = np.einsum("kg,kg,kgm->km", C[:, :, 0], P, C)[:, 1:]
GAP = E[:, 1:] - E[:, :1]


def interband(omega):
    s = np.sum(2 * PZ**2 / (GAP * (omega**2 + GAP**2)), axis=1)
    return 4 * PI * LINE * np.mean(FILL * s)


def extrapolate(f, q):
    """Remove the q^2 error from values at q and 2q."""
    return (4 * f(q) - f(2 * q)) / 3


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)


density = LINE * np.mean(FILL)
om_xx = 4 * PI * fermi_surface(VX**2)
om_zz = 4 * PI * fermi_surface(VZ**2)
om_xz = 4 * PI * fermi_surface(VX * VZ)
ktf2 = 4 * PI * fermi_surface(np.ones_like(VZ))

# Fermi-sea form: curvature from finite differences of the energies
step = 5e-4
curv = (bands(KZ + step)[0][:, 0] + bands(KZ - step)[0][:, 0]
        - 2 * E[:, 0]) / step**2
sea_zz = 4 * PI * LINE * np.mean(FILL * curv)
close(sea_zz, om_zz, 1e-5)

# sum rule: Drude weight plus interband weight equals 4 pi n
inter_weight = 4 * PI * LINE * np.mean(
    FILL * np.sum(2 * PZ**2 / GAP, axis=1))
close(om_zz + inter_weight, 4 * PI * density, 1e-6)

# q -> 0 at fixed omega, along z and tilted
w0 = 0.1
theta = np.arctan2(0.6, 0.8)
axis_num = extrapolate(lambda q: head_axis(q, w0), 0.002)
axis_formula = 1 + om_zz / w0**2 + interband(w0)
close(axis_num, axis_formula, 2e-5)
tilt_num = extrapolate(lambda q: head_tilted(q, theta, w0), 0.002)
om_tilt = 0.36 * om_xx + 0.64 * om_zz + 0.96 * om_xz
tilt_formula = 1 + om_tilt / w0**2 + 0.64 * interband(w0)
close(tilt_num, tilt_formula, 2e-5)

# joint limit at fixed u = omega/q, and static limit
u_axis, u_tilt = 0.1, 0.3
joint_axis = extrapolate(
    lambda q: q**2 * (head_axis(q, u_axis * q) - 1), 0.0005)
close(joint_axis, scaling(0, u_axis), 1e-4)
joint_tilt = extrapolate(
    lambda q: q**2 * (head_tilted(q, theta, u_tilt * q) - 1), 0.001)
close(joint_tilt, scaling(theta, u_tilt), 1e-4)
static = extrapolate(lambda q: q**2 * (head_axis(q, 0.0) - 1), 0.002)
close(static, ktf2, 1e-4)

print("Model: potential 2V cos(Gz), atomic units")
print(f"G = {G} 1/bohr, V = {V} Ha, mu = {MU} Ha")
print(f"lowest band: {E[:, 0].min():.4f} to {E[:, 0].max():.4f} Ha")
print(f"second band starts at {E[:, 1].min():.4f} Ha")
print(f"density n = {density:.6f} bohr^-3")
print(f"4 pi n = {4 * PI * density:.6f} Ha^2")
print(f"Omega_xx (Fermi surface) = {om_xx:.6f} Ha^2")
print(f"Omega_zz (Fermi surface) = {om_zz:.6f} Ha^2")
print(f"Omega_zz (Fermi sea)     = {sea_zz:.6f} Ha^2")
print(f"interband weight along z = {inter_weight:.6f} Ha^2")
for name, val in (("x", om_xx), ("z", om_zz)):
    w = np.sqrt(val)
    print(f"omega_D along {name} = {w:.5f} Ha = {w * HARTREE_EV:.3f} eV")
print(f"k_TF^2 = {ktf2:.6f} bohr^-2")
print(f"Fixed omega = {w0} Ha, q -> 0:")
print(f" z: Drude term {om_zz / w0**2:.5f}, L = {interband(w0):.5f}")
print(f" z: head from definition {axis_num:.5f}, formula "
      f"{axis_formula:.5f}")
print(f" e=(0.6,0,0.8): e.Omega.e = {om_tilt:.6f} Ha^2")
print(f" e=(0.6,0,0.8): definition {tilt_num:.5f}, formula "
      f"{tilt_formula:.5f}")
print("Joint limit of q^2(head-1), bohr^-2:")
print(f" z, u={u_axis} a.u.: definition {joint_axis:.5f}, formula "
      f"{scaling(0, u_axis):.5f}")
print(f" tilted, u={u_tilt} a.u.: definition {joint_tilt:.5f}, formula "
      f"{scaling(theta, u_tilt):.5f}")
print(f" z, static: definition {static:.5f}")

# crossover at fixed q
q0 = 0.01
print(f"Crossover at q = {q0} 1/bohr along z (heads dimensionless)")
print(f"Thomas-Fermi head 1+k_TF^2/q^2 = {1 + ktf2 / q0**2:.2f}")
print("omega/Ha  definition  scaling+L  Drude only")
for w in (0.0, 1e-4, 1e-3, 3e-3, 1e-2, 3e-2, 1e-1):
    num = head_axis(q0, w)
    uni = 1 + scaling(0, w / q0) / q0**2 + interband(w)
    close(num, uni, 0.01)
    drude = f"{1 + om_zz / w**2:.3f}" if w > 0 else "infinite"
    print(f"{w:7.4f} {num:11.3f} {uni:11.3f}  {drude}")

# integral over omega > 0 of [ln(eps) - (eps - 1)] / (2 pi),
# intraband head only
coef = PI * fermi_surface(np.abs(VZ))
log_w = np.arange(-21, 7, 0.1)


def energy_integral(q):
    w, de = transitions(q)
    w, de = w[:, 0, 0], de[:, 0, 0]
    total = 0
    for om in np.exp(log_w):
        chi = LINE * np.mean(w / (1j * om + de)).real
        x = -4 * PI * chi / q**2
        total += om * (np.log1p(x) - x) * 0.1
    return total / (2 * PI)


print(f"Energy integral: C = {coef:.6f} Ha/bohr, omega_D/2 = "
      f"{np.sqrt(om_zz) / 2:.5f} Ha")
errors = []
for q in (0.01, 0.005):
    num = energy_integral(q)
    asym = -coef / q + np.sqrt(om_zz) / 2
    errors.append(num - asym)
    print(f" q={q} 1/bohr: integral {num:.5f} Ha, "
          f"-C/q+omega_D/2 = {asym:.5f} Ha")
# the remainder must vanish linearly in q
assert 1.8 < errors[0] / errors[1] < 2.2, errors
assert abs(errors[1]) < 0.05 * np.sqrt(om_zz) / 2, errors

# free electron gas: closed Fermi surface
kf, q = 1.0, 0.002
x, wx = np.polynomial.legendre.leggauss(400)
k, wk = kf * x, kf * wx
print(f"Electron gas, k_F = {kf} 1/bohr, q = {q} 1/bohr: q^2(head-1)")
for s in (0.2, 1.0, 5.0):
    om = s * q * kf
    up, down = k * q + q**2 / 2, -k * q + q**2 / 2
    kernel = 1 / (1j * om - up) - 1 / (1j * om + down)
    chi = np.sum(wk * (kf**2 - k**2) / (2 * PI) * kernel) / (2 * PI)
    num = -4 * PI * chi.real
    formula = 4 * kf / PI * (1 - s * np.arctan(1 / s))
    close(num, formula, 1e-4)
    print(f" omega/(q v_F)={s}: definition {num:.6f}, formula "
          f"{formula:.6f} bohr^-2")

print("PASS")
```

Running it gives:

```
Model: potential 2V cos(Gz), atomic units
G = 1.2 1/bohr, V = 0.05 Ha, mu = 0.2 Ha
lowest band: -0.0069 to 0.1283 Ha
second band starts at 0.2282 Ha
density n = 0.009323 bohr^-3
4 pi n = 0.117161 Ha^2
Omega_xx (Fermi surface) = 0.117161 Ha^2
Omega_zz (Fermi surface) = 0.049339 Ha^2
Omega_zz (Fermi sea)     = 0.049339 Ha^2
interband weight along z = 0.067823 Ha^2
omega_D along x = 0.34229 Ha = 9.314 eV
omega_D along z = 0.22212 Ha = 6.044 eV
k_TF^2 = 0.763944 bohr^-2
Fixed omega = 0.1 Ha, q -> 0:
 z: Drude term 4.93386, L = 2.32556
 z: head from definition 8.25942, formula 8.25942
 e=(0.6,0,0.8): e.Omega.e = 0.073755 Ha^2
 e=(0.6,0,0.8): definition 9.86383, formula 9.86383
Joint limit of q^2(head-1), bohr^-2:
 z, u=0.1 a.u.: definition 0.54676, formula 0.54676
 tilted, u=0.3 a.u.: definition 0.29122, formula 0.29122
 z, static: definition 0.76394
Crossover at q = 0.01 1/bohr along z (heads dimensionless)
Thomas-Fermi head 1+k_TF^2/q^2 = 7640.44
omega/Ha  definition  scaling+L  Drude only
 0.0000    7641.459    7644.473  infinite
 0.0001    7403.709    7406.675  4933861.102
 0.0010    5470.096    5472.617  49339.601
 0.0030    2682.935    2684.509  5483.067
 0.0100     452.431     452.763  494.386
 0.0300      58.928      58.975  55.821
 0.1000       8.249       8.254  5.934
Energy integral: C = 0.043039 Ha/bohr, omega_D/2 = 0.11106 Ha
 q=0.01 1/bohr: integral -4.19186 Ha, -C/q+omega_D/2 = -4.19282 Ha
 q=0.005 1/bohr: integral -8.49621 Ha, -C/q+omega_D/2 = -8.49669 Ha
Electron gas, k_F = 1.0 1/bohr, q = 0.002 1/bohr: q^2(head-1)
 omega/(q v_F)=0.2: definition 0.923506, formula 0.923506 bohr^-2
 omega/(q v_F)=1.0: definition 0.273239, formula 0.273240 bohr^-2
 omega/(q v_F)=5.0: definition 0.016580, formula 0.016580 bohr^-2
PASS
```
